# Joyce-Dixon expansion of the Fermi level in a parabolic band

The charge state of a defect depends on the Fermi level, and so does the formation energy of a charged defect. If the electron density is given instead, the Fermi level must be found from it. This problem does so for an ideal band, at densities where Boltzmann statistics begins to fail, and applies the result to heavily doped GaAs.

Electrons occupy one isotropic parabolic band, $E=E_c+\hbar^2k^2/(2m)$, with two spin states per $k$. They do not interact and are in equilibrium at temperature $T$. Let

$$\eta=\frac{E_F-E_c}{k_BT},\qquad z=e^\eta,\qquad x=\frac{E-E_c}{k_BT}.$$

## (a) Relate the density to the Fermi level

**Question.** Write the electron density $n$ as a dimensionless integral, and show that it fixes $\eta$ uniquely.

**Solution.** There are $2/(2\pi)^3$ states per unit volume of real space and of $k$ space. With the Fermi function $f=1/(1+e^{x-\eta})$ and the shell volume $4\pi k^2dk$,

$$n=\frac{2}{(2\pi)^3}\int_0^\infty4\pi k^2f\,dk=\frac1{\pi^2}\int_0^\infty k^2f\,dk .$$

Since $k^2=(2mk_BT/\hbar^2)x$, we have

$$k^2dk=\tfrac12k\,d(k^2)=\tfrac12\left(\frac{2mk_BT}{\hbar^2}\right)^{3/2}\sqrt x\,dx .$$

Define the effective density of states

$$N_c=2\left(\frac{mk_BT}{2\pi\hbar^2}\right)^{3/2}=\frac{1}{4\pi^{3/2}}\left(\frac{2mk_BT}{\hbar^2}\right)^{3/2}.$$

The prefactor of the $x$ integral is $(2mk_BT/\hbar^2)^{3/2}/(2\pi^2)=2N_c/\sqrt\pi$, so that

$$u\equiv\frac n{N_c}=\frac2{\sqrt\pi}\int_0^\infty\frac{\sqrt x}{1+e^{x-\eta}}\,dx. \tag{1}$$

At every $x$ the integrand grows with $\eta$. Hence $u$ rises monotonically, from 0 to infinity, and each positive $u$ belongs to one $\eta$.

Because $f<e^{\eta-x}$, equation (1) also gives $u<z$, where $\int_0^\infty\sqrt x\,e^{-x}dx=\sqrt\pi/2$ has been used. Therefore $\eta>\ln u$ at any density. The Boltzmann value $\ln u$ is too low because the Boltzmann occupation $e^{\eta-x}$ exceeds $f$ at every energy, so that a lower Fermi level suffices for the same density.

## (b) Expand the density in powers of $z$

**Question.** Find the series of $u$ in $z$ and its range of convergence.

**Solution.** For $0<z<1$ the quantity $ze^{-x}$ is below 1 throughout the integral, and a geometric series gives

$$\frac1{1+e^{x-\eta}}=\frac{ze^{-x}}{1+ze^{-x}}=\sum_{k=1}^\infty(-1)^{k+1}z^ke^{-kx}.$$

The sum of the integrals of the absolute values converges, so integration term by term is allowed. The substitution $y=kx$ yields

$$\int_0^\infty\sqrt x\,e^{-kx}dx=k^{-3/2}\int_0^\infty\sqrt y\,e^{-y}dy=\frac{\sqrt\pi}{2}\,k^{-3/2}.$$

Thus

$$u=\sum_{k=1}^\infty(-1)^{k+1}\frac{z^k}{k^{3/2}}=z-az^2+bz^3-\ldots, \tag{2}$$

$$a=2^{-3/2}=\frac1{\sqrt8},\qquad b=3^{-3/2}=\frac{\sqrt3}{9}.$$

For $z>1$ the terms grow without limit and the series diverges. At $z=1$ it converges. There the alternating sum is the full sum minus twice its even terms:

$$u(z=1)=\left(1-2\cdot2^{-3/2}\right)\zeta(3/2)=\left(1-\frac1{\sqrt2}\right)\zeta(3/2)\approx0.765 .$$

Series (2) therefore cannot be summed directly once the Fermi level lies above the band edge.

## (c) Revert the series

**Question.** Obtain $\eta$ as a function of $u$, through order $u^2$ beyond the logarithm.

**Solution.** At $z=0$ we have $du/dz=1$, which is not zero, so $z$ is an analytic function of $u$ near $u=0$. Write

$$z=u+c_2u^2+c_3u^3+O(u^4).$$

Then $z^2=u^2+2c_2u^3+O(u^4)$ and $z^3=u^3+O(u^4)$. Insertion into (2) gives

$$u=u+(c_2-a)u^2+(c_3-2ac_2+b)u^3+O(u^4).$$

The coefficients of $u^2$ and $u^3$ must vanish, which requires

$$c_2=a,\qquad c_3=2a^2-b.$$

Now take the logarithm of $z=u(1+w)$, with $w=c_2u+c_3u^2+O(u^3)$. From $\ln(1+w)=w-w^2/2+O(w^3)$,

$$\eta=\ln u+c_2u+\left(c_3-\tfrac12c_2^2\right)u^2+O(u^3).$$

The last bracket is $2a^2-b-a^2/2=\tfrac32a^2-b$. With $a^2=1/8$,

$$\boxed{\;\eta=\ln u+\frac{u}{\sqrt8}+\left(\frac3{16}-\frac{\sqrt3}{9}\right)u^2+O(u^3)\;} \tag{3}$$

Numerically the coefficients are $0.353553$ and $-0.004950$. The second is small because $3/16=0.1875$ and $\sqrt3/9\approx0.19245$ nearly cancel. As a test, $\eta$ was found from integral (1) by root finding at six densities between $u=0.1$ and $u=1$. A polynomial through $(\eta-\ln u)/u$ returned $0.35355339$ and $-0.00495009$, in agreement with (3).

## (d) Find the general coefficient

**Question.** Write $\eta=\ln u+\sum_{m\ge1}A_mu^m$. Derive a formula for $A_m$ and use it for $A_3$.

**Solution.** Differentiate:

$$\frac{d\ln z}{du}=\frac1u+\sum_{j\ge1}jA_ju^{j-1}.$$

Multiply by $u^{-m}$ with $m\ge1$ and integrate round a small circle about $u=0$, dividing by $2\pi i$. Only a term $u^{-1}$ survives. The first term has become $u^{-m-1}$ and gives nothing, while $j=m$ gives $mA_m$. In the variable $z$, which also circles the origin once,

$$mA_m=\frac1{2\pi i}\oint u(z)^{-m}\frac{dz}{z}.$$

This integral picks the $z^0$ term of $u(z)^{-m}=z^{-m}[u(z)/z]^{-m}$. With $[z^m]$ denoting the coefficient of $z^m$,

$$A_m=\frac1m\,[z^m]\left(\frac{u(z)}z\right)^{-m}. \tag{4}$$

For $m=3$ put $u/z=1-v$, where $v=az-bz^2+cz^3-\ldots$ and $c=4^{-3/2}=1/8$. We need $(1-v)^{-3}=1+3v+6v^2+10v^3+\ldots$. The $z^3$ terms of $v$, $v^2$ and $v^3$ are $c$, $-2ab$ and $a^3$. Hence

$$A_3=\frac{3c-12ab+10a^3}{3}=c-4ab+\frac{10}3a^3\approx1.484\times10^{-4}.$$

Formula (4) also gives $A_4\approx-4.426\times10^{-6}$.

## (e) Check the reversion on a two-dimensional band

**Question.** Apply the method to a parabolic band in two dimensions, where the inverse has a closed form.

**Solution.** The areal density is

$$n_{2D}=\frac{2}{(2\pi)^2}\int_0^\infty2\pi kf\,dk=\frac{mk_BT}{\pi\hbar^2}\int_0^\infty\frac{dx}{1+e^{x-\eta}} .$$

With $u=n_{2D}\,\pi\hbar^2/(mk_BT)$,

$$u=\left[-\ln(1+e^{\eta-x})\right]_0^\infty=\ln(1+z),\qquad \eta=\ln(e^u-1).$$

Direct expansion at small $u$ gives

$$\eta-\ln u=\ln\left(1+\frac u2+\frac{u^2}6+\ldots\right)=\frac u2+\left(\frac16-\frac18\right)u^2+\ldots=\frac u2+\frac{u^2}{24}+\ldots$$

The reversion in (c) used the values of $a$ and $b$ only at its end. Here $\ln(1+z)=z-z^2/2+z^3/3-\ldots$, so $a=1/2$ and $b=1/3$. The general coefficients are then $a=1/2$ and $\tfrac32a^2-b=\tfrac38-\tfrac13=\tfrac1{24}$, as required. The second correction is positive in two dimensions and negative in three, so its sign has no universal meaning.

## (f) Establish the useful range

**Question.** Does (3) fail at $z=1$, where (2) does? What happens at high density?

**Solution.** The convergence of a power series is set by the singularities of the function it represents. Series (2) represents $u(z)$, whereas the reverted series represents $\ln[z(u)/u]$, a different function, so the limit $z=1$ need not carry over. At $u=6$, where $z>1$, forty terms of the reverted series agree with direct inversion of (1) to about $10^{-15}$ in $\eta$. A root test on orders 61 to 80 gives about $u=20$, but it reads high, because near a square-root branch point the coefficients carry an extra factor $m^{-3/2}$. The radius of convergence is $|u|\approx18.6$. It is set by a complex pair, $u\approx-14.07\pm12.11i$, where $du/d\eta$ vanishes on the continuation of $u(\eta)$ beyond $z=-1$. At $u=19$ the reverted series already diverges. These are numerical results, not a proof.

A short truncation is another matter. The error of (3), meaning series minus direct inversion, is $-1.4\times10^{-4}$ at $u=1$, $-0.016$ at $u=5$ and $-0.11$ at $u=10$. The value at $u=1$ is close to $-A_3$, as expected when the first omitted term dominates. With $A_3$ and $A_4$ included, the error at $u=10$ falls to $-0.009$.

At very high density $f$ approaches a step that ends at $x=\eta$. Equation (1) becomes

$$u\simeq\frac2{\sqrt\pi}\int_0^\eta\sqrt x\,dx=\frac{4}{3\sqrt\pi}\eta^{3/2},\qquad \eta\simeq\left(\frac{3\sqrt\pi}{4}u\right)^{2/3}. \tag{5}$$

A polynomial in $u$ cannot follow this $u^{2/3}$ law indefinitely. Truncation (3) even turns downward at large $u$. Its slope vanishes where $1+A_1u+2A_2u^2=0$, that is, at

$$u=\frac{A_1+\sqrt{A_1^2+8|A_2|}}{4|A_2|}\approx38 .$$

Beyond this point it contradicts the monotonic relation of part (a), and it has lost accuracy well before.

## (g) Compute the Fermi level of heavily doped GaAs

**Question.** Take $T=300$ K, $m=0.067\,m_0$ and $n=2\times10^{18}\ \mathrm{cm^{-3}}$. Find $E_F-E_c$ and compare the successive approximations.

**Solution.** The effective density of states is $N_c=4.352\times10^{17}\ \mathrm{cm^{-3}}$, so

$$u=\frac{2\times10^{18}}{4.352\times10^{17}}=4.596 .$$

The terms of (3) are

$$\ln u=1.5251,\qquad A_1u=1.6248,\qquad A_2u^2=-0.1046 .$$

Their sum is $\eta=3.0454$, to rounding. Since $k_BT=25.852$ meV,

$$E_F-E_c=3.0454\times25.852\ \mathrm{meV}=78.7\ \mathrm{meV}\quad(0.0787\ \mathrm{eV}).$$

| Approximation | $E_F-E_c$ (meV) |
|---|---:|
| Boltzmann, $\ln u$ | 39.43 |
| with $A_1$ | 81.43 |
| with $A_1,A_2$ | 78.73 |
| with $A_1$ to $A_4$ | 79.05 |
| direct inversion of (1) | 79.06 |

The digits serve to compare solutions of the same ideal model. The mass $0.067\,m_0$ is the low-temperature value; with about $0.063\,m_0$, as often quoted for 300 K, direct inversion gives 85.1 meV, which is 6.0 meV higher. Boltzmann statistics gives half the value, while (3) is low by 0.33 meV. The degenerate limit (5) gives $\eta\simeq(1.3293\times4.596)^{2/3}=3.34$, about 9% above the directly inverted $3.058$. At this density the low-density expansion is the better of the two.

As a further test, the SI integral over $k$ in part (a) was evaluated at the Fermi level given by forty terms. It returned the starting density of $2.000000\times10^{18}\ \mathrm{cm^{-3}}$.

At 400 K, with $n$ and $m$ held fixed, $N_c$ is larger and $u$ falls to 2.985. Direct inversion then gives 72.7 meV and (3) gives 72.6 meV. The expansion improves because the gas is less degenerate.

## (h) Find the effect on a defect's charge state

**Question.** A deep defect can hold charge $q$ or, after capturing one electron, $q-1$. By what factor does Boltzmann statistics misjudge the ratio of the two populations at given $n$ and $T$?

**Solution.** Let $\varepsilon$ be the free energy needed to add the electron, apart from electronic degeneracy, and let $g$ be the ratio of the degeneracies. Taking the electron from a reservoir at $E_F$ changes the statistical weight by

$$\frac{N(q-1)}{N(q)}=g\,e^{(E_F-\varepsilon)/k_BT}=g\,z\,e^{(E_c-\varepsilon)/k_BT}.$$

Boltzmann statistics replaces $z$ by $u$. With $\varepsilon-E_c$ held fixed, the correct ratio is larger by

$$\frac zu=e^{\eta-\ln u}=e^{3.0580-1.5251}=4.63 .$$

This concerns the exchange of electrons, which may equilibrate while the atoms are immobile. It does not imply that the total number of defects adjusts at 300 K; that would require defects to form, vanish or migrate.

## (i) Judge the ideal-band model

**Question.** Estimate the effects left out in (g), and decide whether another term in (3) would improve the description of the material.

**Solution.** The estimates use model inputs chosen to resemble GaAs: a gap of 1.42 eV, relative permittivity 12.9, and L valleys 0.29 eV above $E_c$ with a total density-of-states mass of $0.56\,m_0$. The third figures of the gap and the permittivity only define the calculation; they are not offered as measured values.

*Nonparabolicity.* In a simple Kane band, with energy $E$ measured from $E_c$, $E(1+\alpha E)=\hbar^2k^2/(2m)$, where $\alpha=(1-m/m_0)^2/E_g=0.613\ \mathrm{eV^{-1}}$. Repeating the change of variable in (a) with $\kappa=\alpha k_BT$ replaces $\sqrt x$ in (1) by $\sqrt{x(1+\kappa x)}\,(1+2\kappa x)$. There are more states at each energy, so the same density needs a lower Fermi level. The shift is $-6.0$ meV. Applied alone, it reduces the ratio $z/u$ in (h) to $4.63\,e^{-6.01/25.852}\approx3.7$, where $u$ is still the Boltzmann value of $z$ for the parabolic band.

*Other valleys.* At the Fermi level found in (g), the L valleys hold 0.15% of the density in the central valley. This rises to 1.5% at 400 K if the offset and masses stay fixed. To see the effect at 300 K, differentiate the full series:

$$n\frac{d\eta}{dn}=1+\sum_{m\ge1}mA_mu^m=2.45 .$$

Removing 0.15% of the electrons from the central valley lowers $E_F$ by about $2.45\times0.0015\times25.9\approx0.1$ meV.

*Exchange.* In the unscreened Hartree-Fock approximation, the state at $k=0$ shifts by

$$\Sigma_x(0)=-\int\frac{d^3k}{(2\pi)^3}\frac{e^2}{\epsilon k^2}f=-\frac{e^2}{2\pi^2\epsilon}\int_0^\infty f\,dk=-25\ \mathrm{meV},$$

where $\epsilon$ is the absolute permittivity. This indicates a scale; screening and correlation are left out. A rigid band shift would move the absolute Fermi level but leave $E_F-E_c$ unchanged at fixed $n$. It would matter for a defect whose level does not move with the band. Exchange is not rigid, however: it lowers states at larger $k$ by less. In the same unscreened approximation, to first order, $E_F-E_c$ measured from the shifted band edge therefore rises by about 13 meV. Screening reduces this rise.

*Donor disorder.* A small potential energy change $V$ alters the local density by $-(dn/dE_F)V$. Poisson's equation then gives a screened donor potential energy of magnitude $(e^2/4\pi\epsilon)e^{-r/\lambda}/r$, with

$$\lambda^2=\frac{\epsilon}{e^2(dn/dE_F)}=\frac{\epsilon k_BT}{e^2n}\left(n\frac{d\eta}{dn}\right),\qquad \lambda=4.75\ \mathrm{nm}.$$

For uncorrelated, singly charged donors of density $n$, the variances of their potentials add:

$$\sigma^2=n\left(\frac{e^2}{4\pi\epsilon}\right)^2\int_0^\infty4\pi r^2\frac{e^{-2r/\lambda}}{r^2}dr=n\left(\frac{e^2}{4\pi\epsilon}\right)^2 2\pi\lambda .$$

This gives $\sigma=27$ meV. It is a local spread in potential energy; any resulting shift of $E_F$ at fixed mean density is not calculated here. Since $\sigma$ is comparable with $k_BT$ and is a third of $E_F-E_c$, linear screening is a rough approximation.

*Bound donors.* The donor Bohr radius is $a_B=4\pi\epsilon\hbar^2/(me^2)=10.2$ nm, and $n^{1/3}a_B=1.28$. This is well above the rough Mott value of 0.25, which supports treating the donor electrons as free.

The chosen density is in the range of heavily doped n-type GaAs layers. In such a layer, the assumption of a clean, noninteracting parabolic band fails before truncation (3) does. The 0.33 meV truncation error is far below the 6 meV nonparabolic shift and the 25 to 27 meV scales of exchange and disorder. It is also far below the effect of the mass itself: $0.063\,m_0$ in place of $0.067\,m_0$ raises $E_F-E_c$ by 6 meV, as much as nonparabolicity lowers it, and raises $z/u$ in (h) from 4.63 to 5.3. Compensating acceptors would add further charged centres and, if uncorrelated, increase $\sigma$ at fixed $n$ and $\lambda$. A further coefficient improves the solution of (1), but a better description of the material must start with the band and its surroundings. The numerical output lists the values behind these comparisons.

## Table of computed values

```
Coefficients (dimensionless)
A1 = 0.35355339, from quadrature fit 0.35355339
A2 = -0.00495009, from quadrature fit -0.00495009
A3 = 1.483858e-04, A4 = -4.425630e-06
u at z = 1: 0.76515
40-order error in eta at u = 6: 1.3e-15
root-test radius estimate, orders 61-80: u = 20.0
u, direct eta, then errors with 0, 1, 2, 4 corrections
  0.1  -2.26728  -3.53e-02   4.94e-05  -1.48e-07  -1.01e-12
  1.0   0.34875  -3.49e-01   4.81e-03  -1.44e-04  -1.00e-07
  3.0   2.11839  -1.02e+00   4.09e-02  -3.67e-03  -2.39e-05
  5.0   3.26954  -1.66e+00   1.08e-01  -1.61e-02  -3.01e-04
 10.0   5.45625  -3.15e+00   3.82e-01  -1.13e-01  -9.01e-03
Example: n-type GaAs, rough typical parameters
T = 300 K, mass = 0.067 m0, n = 2.00e+18 cm^-3
kB T = 25.852 meV, Nc = 4.3520e+17 cm^-3, u = 4.5956
ln u = 1.52511, A1 u = 1.62480, A2 u^2 = -0.10455
A3 u^3 = 0.01440, A4 u^4 = -0.00197
0 corrections: eta = 1.52511, E_F-Ec = 39.427 meV
1 corrections: eta = 3.14991, E_F-Ec = 81.431 meV
2 corrections: eta = 3.04537, E_F-Ec = 78.729 meV
4 corrections: eta = 3.05779, E_F-Ec = 79.050 meV
direct inversion: eta = 3.05799, E_F-Ec = 79.055 meV
density recounted in k space: 2.000000e+18 cm^-3
charge-state factor z/u = 4.632
n d(eta)/dn = 2.4520, series 2.4520
Neglected effects
inputs: gap 1.42 eV, eps_r 12.9, L offset 0.29 eV
L mass 0.56 m0, Kane parameter 0.613 1/eV
nonparabolic shift of E_F: -6.01 meV
unscreened exchange shift at k=0: -25.2 meV
screening length: 4.75 nm
rms random-donor potential: 27.3 meV
donor Bohr radius: 10.19 nm
Mott parameter n^(1/3) a_B: 1.28
L/Gamma density at 300 K: 0.150 %
L/Gamma density at 400 K: 1.478 %
400 K: u = 2.9850, direct E_F-Ec = 72.676 meV
400 K, 2 corrections: 72.552 meV
2-correction error at 300 K: -0.326 meV
```
